# How many Chebyshev moments resolve 1 meV in a 10 eV spectrum?: a program that tests the result

```python
# Result under test: with N Chebyshev moments and the Jackson kernel, a level at
# the centre of a spectrum [-a, a] is broadened to the rms width
#     sigma = a*sqrt(N/(N+1))*sin(pi/(N+1)), which is close to pi*a/N.
# N: number of moments (orders 0..N-1); a: half-width of the spectrum in eV;
# x = E/a = cos(theta): scaled energy; u = (N+1)*x: stretched energy near centre.
import numpy as np
from scipy import constants as const
from scipy.fft import dct
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi
half_width = 5.0       # eV
target = 1.0e-3        # eV


def jackson(N):
    n, q = np.arange(N), pi / (N + 1)
    return ((N - n + 1) * np.cos(q * n) + np.sin(q * n) / np.tan(q)) / (N + 1)


def level_on_grid(damping, x0, points):
    """Broadened level times pi*sqrt(1-x^2), on the Chebyshev-Gauss grid."""
    n = np.arange(len(damping))
    padded = np.zeros(points)
    padded[:len(damping)] = damping * np.cos(n * np.arccos(x0))
    x = np.cos(pi * (np.arange(points) + 0.5) / points)
    return x, dct(padded, type=3)


def quadrature_width(N, x0):
    x, f = level_on_grid(jackson(N), x0, 2 * N)
    mean = np.mean(f * x)
    return np.sqrt(np.mean(f * (x - mean) ** 2))


def central_width(N):
    return np.sqrt(N / (N + 1)) * np.sin(pi / (N + 1))


def moments_for_rms(a, sigma):
    N = int(pi * a / sigma) - 5
    while a * central_width(N) > sigma:
        N += 1
    return N


# Jackson factors are the autocorrelation of a half sine wave
N_small = 200
q_small = pi / (N_small + 1)
amplitude = np.sqrt(2 / (N_small + 1)) * np.sin(q_small * np.arange(1, N_small + 1))
autocorrelation = np.correlate(amplitude, amplitude, "full")[N_small - 1:]
assert np.allclose(autocorrelation, jackson(N_small), atol=1e-12)

# The half sine maximizes the first damping factor among square kernels
hop1 = (np.eye(N_small, k=1) + np.eye(N_small, k=-1)) / 2
assert abs(np.linalg.eigvalsh(hop1)[-1] - jackson(N_small)[1]) < 1e-12
# Smallest central rms width that any square kernel can reach (even N)
hop2 = (np.eye(N_small, k=2) + np.eye(N_small, k=-2)) / 2
best_width = np.sqrt((1 - np.linalg.eigvalsh(hop2)[-1]) / 2)
assert abs(best_width / np.sin(pi / (N_small + 2)) - 1) < 1e-9
width_excess = central_width(N_small) / best_width - 1
assert 0 < width_excess < 1 / N_small

# Closed form of the kernel against its cosine sum
phi = np.linspace(0.0013, 3.1, 300)
orders = np.arange(1, N_small)
cosine_sum = (1 + 2 * np.cos(np.outer(phi, orders)) @ jackson(N_small)[1:]) / (2 * pi)
closed = (np.sin(q_small) * np.cos((N_small + 1) * phi / 2)
          / (np.cos(phi) - np.cos(q_small))) ** 2 / (pi * (N_small + 1))
assert np.allclose(cosine_sum, closed, atol=1e-8)

# Sign of the broadened level with and without damping
lobes = []
for damping in (np.ones(N_small), jackson(N_small)):
    f = level_on_grid(damping, 0.0, 16 * N_small)[1]
    lobes.append(f.min() / f.max())
assert lobes[0] < -0.1 and lobes[1] > -1e-10

# Width formula against quadrature of the broadened level
N_rms = moments_for_rms(half_width, target)
for N in (50, 333, N_rms):
    assert abs(quadrature_width(N, 0.0) / central_width(N) - 1) < 1e-5
off_centre = 4.0       # eV
sigma_off = half_width * quadrature_width(N_rms, off_centre / half_width)
assert abs(sigma_off / (pi / N_rms * np.sqrt(half_width**2 - off_centre**2)) - 1) < 1e-3


# Large-N line shape, written so that u = pi causes no division by zero
def profile(u):
    return pi * np.sinc((pi - abs(u)) / (2 * pi)) ** 2 / (pi + abs(u)) ** 2


def window(t):
    return (1 - t) * np.cos(pi * t) + np.sin(pi * t) / pi


def curvature(u):
    return -quad(lambda t: t * t * window(t) * np.cos(u * t), 0, 1)[0] / pi


for u in (0.0, 1.3, pi, 7.7):
    direct = quad(lambda t: window(t) * np.cos(u * t), 0, 1)[0] / pi
    assert abs(direct - profile(u)) < 1e-10
u_half = brentq(lambda u: profile(u) - profile(0.0) / 2, 2, 5)
u_inflection = brentq(curvature, 2, 4.5)
peak_vs_gauss = profile(0.0) * pi * np.sqrt(2 * pi)
cut = 10 * pi          # ten rms widths
outside = 1 - 2 * quad(profile, 0, cut, limit=400)[0]
assert abs(outside / (4 * pi / (3 * cut**3)) - 1) < 0.05
N_fwhm = int(np.ceil(2 * u_half * half_width / target - 1))
N_pair = int(np.ceil(2 * u_inflection * half_width / target - 1))


# Moments from a Hamiltonian, two per matrix-vector product
def recursion_moments(h, start, N):
    mu = np.zeros(N)
    previous, current = start, h @ start
    mu[0], mu[1] = start @ start, start @ current
    products, k = 1, 1
    while 2 * k < N:
        mu[2 * k] = 2 * (current @ current) - mu[0]
        if 2 * k + 1 < N:
            previous, current = current, 2 * (h @ current) - previous
            products += 1
            mu[2 * k + 1] = 2 * (current @ previous) - mu[1]
        k += 1
    return mu, products


def spectral_moments(h, start, n):
    energy, states = np.linalg.eigh(h)
    weight = (states.T @ start) ** 2
    return np.cos(np.outer(n, np.arccos(np.clip(energy, -1, 1)))) @ weight


rng = np.random.default_rng(5)
random_h = rng.normal(size=(12, 12))
random_h = random_h + random_h.T
random_h /= 1.1 * np.abs(np.linalg.eigvalsh(random_h)).max()
start = np.eye(12)[0]
assert np.allclose(recursion_moments(random_h, start, 41)[0],
                   spectral_moments(random_h, start, np.arange(41)), atol=1e-11)


def density(E, mu, N):
    """Local density of states in 1/eV from the first N moments."""
    c = jackson(N) * mu[:N]
    n = np.arange(N)
    values = [2 * (c @ np.cos(n * np.arccos(e / half_width))) - c[0]
              for e in np.atleast_1d(E)]
    return np.array(values) / (pi * np.sqrt(half_width**2 - np.atleast_1d(E)**2))


# Open chain: one level at zero energy, neighbours far away
sites, hopping = 101, half_width / 2
chain = hopping * (np.eye(sites, k=1) + np.eye(sites, k=-1))
levels = np.linalg.eigvalsh(chain)
spacing = levels[sites // 2 + 1] - levels[sites // 2]
assert abs(levels[sites // 2]) < 1e-12
mu_chain, products = recursion_moments(chain / half_width, np.eye(sites)[0], N_rms)
range_eV = 0.050
grid = np.linspace(-range_eV, range_eV, 1001)
rho = density(grid, mu_chain, N_rms)
sigma_window = np.sqrt(np.sum(rho * grid**2) / np.sum(rho))
u_range = (N_rms + 1) * range_eV / half_width
sigma_window_theory = half_width * central_width(N_rms) * np.sqrt(1 - 4 / (pi * u_range))
assert abs(sigma_window / sigma_window_theory - 1) < 5e-4
rho0 = density(0.0, mu_chain, N_rms)[0]
fwhm_measured = 2 * brentq(lambda e: density(e, mu_chain, N_rms)[0] - rho0 / 2, 1e-4, 3e-3)
fwhm_theory = 2 * u_half * half_width / (N_rms + 1)
assert abs(fwhm_measured / fwhm_theory - 1) < 1e-5

# Two coupled chains: every level becomes a doublet split by the target energy
ladder = np.kron(np.eye(2), chain) + np.kron([[0, 1], [1, 0]], np.eye(sites)) * target / 2
first = np.eye(2 * sites)[0]
mu_pair = recursion_moments(ladder / half_width, first, N_fwhm)[0]
sample = np.arange(0, N_fwhm, 97)
assert np.allclose(mu_pair[sample],
                   spectral_moments(ladder / half_width, first, sample), atol=1e-7)


def dip(N):
    curve = density(np.linspace(-1e-3, 1e-3, 401), mu_pair, N)
    return 1 - curve[200] / curve.max()


N_below, N_above = int(0.97 * N_pair), int(1.03 * N_pair)
dip_rms, dip_below, dip_above, dip_fwhm = map(dip, (N_rms, N_below, N_above, N_fwhm))
assert dip_rms < 1e-9 and dip_below < 1e-9
assert dip_above > 1e-6 and dip_fwhm > dip_above

# Clean ring: trace moments of nonzero order vanish below the number of sites
ring_sites = 60
ring = np.eye(ring_sites, k=1) + np.eye(ring_sites, k=-1)
ring[0, -1] = ring[-1, 0] = 1
ring_angles = np.arccos(np.clip(np.linalg.eigvalsh(ring) / 2, -1, 1))
ring_mu = np.array([np.mean(np.cos(n * ring_angles)) for n in range(ring_sites + 1)])
assert np.abs(ring_mu[1:ring_sites]).max() < 1e-7 and abs(ring_mu[-1] - 1) < 1e-7

# Graphene pi band with rough parameters, without and with orbital overlap
t_graphene, overlap = 2.7, 0.1
edges = []
for s in (0.0, overlap):
    energies = []
    for k1 in 2 * pi * np.arange(12) / 12:
        for k2 in 2 * pi * np.arange(12) / 12:
            f = 1 + np.exp(1j * k1) + np.exp(1j * k2)
            off = np.array([[0, f], [np.conj(f), 0]])
            energies.extend(eigh(-t_graphene * off, np.eye(2) + s * off, eigvals_only=True))
    assert np.abs(energies).min() < 1e-12
    edges.append((min(energies), max(energies)))
N_graphene = moments_for_rms((edges[0][1] - edges[0][0]) / 2, target)
a_overlap = (edges[1][1] - edges[1][0]) / 2
centre_overlap = (edges[1][1] + edges[1][0]) / 2
N_overlap = int(np.ceil(pi * np.sqrt(-edges[1][0] * edges[1][1]) / target))
check_overlap = a_overlap * quadrature_width(N_overlap, -centre_overlap / a_overlap)
assert abs(check_overlap / target - 1) < 1e-3

# Physical broadening that the bare spectrum leaves out
kB = const.k / const.e


def thermal_weight(y):
    fermi = lambda z: 1 / (np.exp(z) + 1)
    return (fermi(y - 1e-4) - fermi(y + 1e-4)) / 2e-4


thermal_factor = 2 * brentq(lambda y: thermal_weight(y) - thermal_weight(0.0) / 2, 0.5, 4)
assert abs(thermal_factor - 4 * np.arccosh(np.sqrt(2))) < 1e-6
thermal_300 = thermal_factor * kB * 300
T_equal = fwhm_theory / (thermal_factor * kB)
lifetime = 1e-13       # s
line = lambda e: quad(lambda s: np.exp(-s / 2) * np.cos(e * s), 0, 80, limit=200)[0]
assert abs(line(0.5) / line(0.0) - 0.5) < 1e-8
lifetime_fwhm = const.hbar / const.e / lifetime
N_margin = moments_for_rms(1.01 * half_width, target)

print(f"half-width of spectrum a = {half_width:.2f} eV")
print(f"target resolution = {target*1e3:.2f} meV")
print(f"estimate pi*a/target = {pi*half_width/target:.1f}")
print(f"N for rms width 1 meV = {N_rms}")
print(f"N for FWHM 1 meV = {N_fwhm}")
print(f"N for two peaks 1 meV apart = {N_pair}")
print(f"N for rms 1 meV, window 1 % wider = {N_margin}")
print(f"rms width, formula = {half_width*central_width(N_rms)*1e3:.5f} meV")
print(f"rms width, quadrature = {half_width*quadrature_width(N_rms,0.0)*1e3:.5f} meV")
print(f"rms width at {off_centre:.1f} eV = {sigma_off*1e3:.4f} meV")
print(f"N = {N_small}: rms width above best square kernel = {width_excess*100:.3f} %")
print(f"N = {N_small}: lowest lobe/peak in theta, no damping = {lobes[0]:.4f}")
print(f"half-maximum point u_h = {u_half:.5f}")
print(f"inflection point u_i = {u_inflection:.5f}")
print(f"FWHM / rms width = {2*u_half/pi:.4f}")
print(f"two-peak splitting / rms width = {2*u_inflection/pi:.4f}")
print(f"peak height / Gaussian of same rms = {peak_vs_gauss:.4f}")
print(f"weight beyond 10 rms widths = {outside:.3e}")
print(f"chain: sites = {sites}, hopping = {hopping:.2f} eV")
print(f"chain: spectrum width = {levels[-1]-levels[0]:.4f} eV")
print(f"chain: central level spacing = {spacing*1e3:.1f} meV")
print(f"chain: matrix-vector products = {products}")
print(f"chain: measuring window = +-{range_eV*1e3:.0f} meV")
print(f"chain: rms in window, measured = {sigma_window*1e3:.4f} meV")
print(f"chain: rms in window, predicted = {sigma_window_theory*1e3:.4f} meV")
print(f"chain: FWHM measured = {fwhm_measured*1e3:.5f} meV")
print(f"chain: FWHM predicted = {fwhm_theory*1e3:.5f} meV")
print(f"doublet: dip at N = {N_rms}: {abs(dip_rms)*100:.4f} %")
print(f"doublet: dip at N = {N_below}: {abs(dip_below)*100:.4f} %")
print(f"doublet: dip at N = {N_above}: {dip_above*100:.4f} %")
print(f"doublet: dip at N = {N_fwhm}: {dip_fwhm*100:.4f} %")
print(f"ring of {ring_sites}: largest moment of nonzero order below {ring_sites} = "
      f"{np.abs(ring_mu[1:ring_sites]).max():.1e}")
print(f"ring of {ring_sites}: moment of order {ring_sites} = {ring_mu[-1]:.4f}")
print(f"graphene: rough hopping = {t_graphene:.1f} eV")
print(f"graphene: pi-band width = {edges[0][1]-edges[0][0]:.2f} eV")
print(f"graphene: N for rms 1 meV = {N_graphene}")
print(f"graphene: rough overlap = {overlap:.1f}")
print(f"graphene, overlap: band from {edges[1][0]:.2f} to {edges[1][1]:.2f} eV")
print(f"graphene, overlap: N for rms 1 meV = {N_overlap}")
print(f"graphene, overlap: change of N = {(N_overlap/N_graphene-1)*100:.1f} %")
print(f"thermal FWHM / kT = {thermal_factor:.4f}")
print(f"thermal FWHM at 300 K = {thermal_300*1e3:.1f} meV")
print(f"temperature with thermal FWHM = kernel FWHM: {T_equal:.2f} K")
print(f"rough lifetime = {lifetime*1e12:.1f} ps")
print(f"lifetime FWHM = {lifetime_fwhm*1e3:.2f} meV")
print("checks complete")
```

It prints:

```
half-width of spectrum a = 5.00 eV
target resolution = 1.00 meV
estimate pi*a/target = 15708.0
N for rms width 1 meV = 15707
N for FWHM 1 meV = 37352
N for two peaks 1 meV apart = 33814
N for rms 1 meV, window 1 % wider = 15864
rms width, formula = 0.99997 meV
rms width, quadrature = 0.99997 meV
rms width at 4.0 eV = 0.6000 meV
N = 200: rms width above best square kernel = 0.247 %
N = 200: lowest lobe/peak in theta, no damping = -0.2166
half-maximum point u_h = 3.73524
inflection point u_i = 3.38142
FWHM / rms width = 2.3779
two-peak splitting / rms width = 2.1527
peak height / Gaussian of same rms = 1.0159
weight beyond 10 rms widths = 1.384e-04
chain: sites = 101, hopping = 2.50 eV
chain: spectrum width = 9.9953 eV
chain: central level spacing = 154.0 meV
chain: matrix-vector products = 7853
chain: measuring window = +-50 meV
chain: rms in window, measured = 0.9960 meV
chain: rms in window, predicted = 0.9959 meV
chain: FWHM measured = 2.37792 meV
chain: FWHM predicted = 2.37792 meV
doublet: dip at N = 15707: 0.0000 %
doublet: dip at N = 32799: 0.0000 %
doublet: dip at N = 34828: 0.4473 %
doublet: dip at N = 37352: 4.6142 %
ring of 60: largest moment of nonzero order below 60 = 4.3e-15
ring of 60: moment of order 60 = 1.0000
graphene: rough hopping = 2.7 eV
graphene: pi-band width = 16.20 eV
graphene: N for rms 1 meV = 25446
graphene: rough overlap = 0.1
graphene, overlap: band from -6.23 to 11.57 eV
graphene, overlap: N for rms 1 meV = 26676
graphene, overlap: change of N = 4.8 %
thermal FWHM / kT = 3.5255
thermal FWHM at 300 K = 91.1 meV
temperature with thermal FWHM = kernel FWHM: 7.83 K
rough lifetime = 0.1 ps
lifetime FWHM = 6.58 meV
checks complete
```
